\section*{Question: frequency spectrum of a chain of copper planes}

I describe longitudinal vibrations of copper along $[100]$ by a chain: each $(100)$ plane moves rigidly along its normal, and springs join adjacent planes. This gives
\begin{equation}
\omega(q)=\omega_m\left|\sin\frac{qa}{2}\right|,\qquad \omega_m^2=\frac{4\kappa}{M}.
\label{eq:disp}
\end{equation}
How do I get from here to the number of modes per frequency interval? I am unsure whether $q$ and $-q$ both count, what changes if I use $\omega^2$ as the variable, and whether the averages of $\omega^{2n}$ stay finite although the density diverges at $\omega_m$. What are the numbers for copper?

\section*{Answer}

Both signs of $q$ count, and the averages are finite. The six problems below build the spectrum from the equation of motion and end with copper.

\textbf{Conventions.} $M$ is the mass of one atom, $a$ the distance between adjacent planes, and $\kappa$ the spring constant between adjacent planes per atom of a plane. Frequencies $\omega\ge 0$ are angular. The chain is harmonic, and planes that are not adjacent do not interact. The density $g(\omega)$ is normalised to one mode per plane, because each plane has one longitudinal coordinate. It covers wavevectors along $[100]$ and is not the density of states of the three-dimensional crystal.

\subsection*{Problem 1: from springs to modes}

Close $N$ planes into a ring. Derive \eqref{eq:disp} and list the allowed wavevectors.

\textbf{Solution.} Let $u_j$ be the displacement of plane $j$. The spring to plane $j+1$ pulls with force $\kappa(u_{j+1}-u_j)$ per atom, and the spring to plane $j-1$ with $\kappa(u_{j-1}-u_j)$. Newton's law reads
\begin{equation}
M\ddot u_j=\kappa\left(u_{j+1}+u_{j-1}-2u_j\right).
\label{eq:newton}
\end{equation}
Insert $u_j=A\,e^{i(qaj-\omega t)}$ and divide by the common factor:
\begin{equation}
M\omega^2=\kappa\left(2-e^{iqa}-e^{-iqa}\right)=2\kappa(1-\cos qa)=4\kappa\sin^2\frac{qa}{2}.
\end{equation}
The non-negative root is \eqref{eq:disp}.

The ring requires $u_{j+N}=u_j$, hence $e^{iqaN}=1$ and
\begin{equation}
q=\frac{2\pi s}{Na},\qquad s\ \text{integer}.
\end{equation}
Adding $2\pi/a$ to $q$ leaves every $u_j$ unchanged. The different modes therefore lie in one interval of length $2\pi/a$, for which I take $-\pi/a<q\le\pi/a$. With the spacing $2\pi/(Na)$ it holds $N$ wavevectors, as many as there are planes.

\subsection*{Problem 2: counting modes}

Find the fraction $F(\omega)$ of modes with frequency below $\omega$ for large $N$, and from it $g(\omega)$.

\textbf{Solution.} On $0\le q\le\pi/a$ the frequency rises steadily from $0$ to $\omega_m$. It reaches $\omega$ at
\begin{equation}
q_\omega=\frac{2}{a}\arcsin\frac{\omega}{\omega_m}.
\end{equation}
Since $\omega(-q)=\omega(q)$, the modes below $\omega$ are those with $-q_\omega<q<q_\omega$. This interval has length $2q_\omega$. The number of allowed wavevectors in it differs from its length divided by the spacing by at most one, and after division by $N$ this difference vanishes as $N\to\infty$. Thus
\begin{equation}
F(\omega)=\frac{1}{N}\,\frac{2q_\omega}{2\pi/(Na)}=\frac{q_\omega a}{\pi}=\frac{2}{\pi}\arcsin\frac{\omega}{\omega_m}.
\label{eq:F}
\end{equation}
The density is the derivative of this fraction:
\begin{equation}
g(\omega)=\frac{dF}{d\omega}=\frac{2}{\pi\sqrt{\omega_m^2-\omega^2}},\qquad 0\le\omega<\omega_m,
\label{eq:g}
\end{equation}
and $g=0$ above $\omega_m$. Because $F(\omega_m)=1$, the density is normalised. Counting positive $q$ alone would give half of \eqref{eq:g} and miss half of the modes.

\subsection*{Problem 3: the two ends, and $\omega^2$ as variable}

(a) How does $g$ behave at $\omega\to0$ and at $\omega\to\omega_m$? (b) What share of the modes lies above $\eta\,\omega_m$, with $0\le\eta\le1$? (c) Find the density $G(\omega^2)$ defined by $G(\omega^2)\,d(\omega^2)=g(\omega)\,d\omega$.

\textbf{Solution.} (a) For small $q$, \eqref{eq:disp} becomes $\omega=v|q|$ with the sound speed $v=\omega_m a/2$. The density starts at the finite value
\begin{equation}
g(0)=\frac{2}{\pi\omega_m}=\frac{a}{\pi v}.
\end{equation}
Near the top, write $\omega_m^2-\omega^2=(\omega_m-\omega)(\omega_m+\omega)$ and set the second factor to $2\omega_m$:
\begin{equation}
g(\omega)\to\frac{1}{\pi}\sqrt{\frac{2}{\omega_m}}\;\frac{1}{\sqrt{\omega_m-\omega}}.
\end{equation}
The density diverges because the group velocity $d\omega/dq$ goes to zero at $q=\pi/a$. An inverse square root has a finite integral up to its singular point, so the number of modes near $\omega_m$ stays finite.

(b) From \eqref{eq:F} the share is
\begin{equation}
1-F(\eta\,\omega_m)=1-\frac{2}{\pi}\arcsin\eta .
\label{eq:share}
\end{equation}
For $\eta=9/10$ it equals 0.287. The top tenth of the frequency range thus holds more than a quarter of the modes.

(c) With $d(\omega^2)=2\omega\,d\omega$,
\begin{equation}
G(\omega^2)=\frac{g(\omega)}{2\omega}=\frac{1}{\pi\,\omega\sqrt{\omega_m^2-\omega^2}}.
\label{eq:G}
\end{equation}
In terms of $\lambda=\omega^2$ this is
\begin{equation}
G(\lambda)=\frac{1}{\pi\sqrt{\lambda(\omega_m^2-\lambda)}},\qquad 0<\lambda<\omega_m^2.
\end{equation}
It is unchanged when $\lambda$ is replaced by $\omega_m^2-\lambda$, and it diverges at both ends. The divergence at $\lambda=0$ comes from the change of variable: a small interval $d\omega$ near zero maps to a much smaller interval $2\omega\,d\omega$, while the number of modes in it stays the same. The symmetry also gives the first average without an integral: the mean of $\lambda$ is the midpoint, $\langle\omega^2\rangle=\omega_m^2/2$.

\subsection*{Problem 4: the moments}

Calculate $\langle\omega^{2n}\rangle=\int_0^{\omega_m}\omega^{2n}g(\omega)\,d\omega$ for $n=0,1,2,\dots$, and check $n=1$ and $n=2$ directly from the springs.

\textbf{Solution.} Substitute $\omega=\omega_m\sin\theta$. Then $d\omega=\omega_m\cos\theta\,d\theta$ cancels the square root in \eqref{eq:g}, and
\begin{equation}
\langle\omega^{2n}\rangle=\omega_m^{2n}\,\frac{2}{\pi}\int_0^{\pi/2}\sin^{2n}\theta\,d\theta .
\label{eq:theta}
\end{equation}
In the variable $\theta$ the modes are spread evenly, and the singularity is gone. The function $\sin^{2n}\theta$ takes the same values in each quarter of a full turn, in forward or reversed order. The average over $0<\theta<\pi/2$ therefore equals the average over $0<\theta<2\pi$. Expand with the binomial theorem:
\begin{equation}
\sin^{2n}\theta=\left(\frac{e^{i\theta}-e^{-i\theta}}{2i}\right)^{2n}
=\frac{1}{(-4)^n}\sum_{k=0}^{2n}\binom{2n}{k}(-1)^k e^{2i(n-k)\theta}.
\end{equation}
Over a full turn every exponential averages to zero except the term $k=n$. Its sign $(-1)^n$ cancels the one in $(-4)^n$, which leaves
\begin{equation}
\langle\omega^{2n}\rangle=\omega_m^{2n}\,\frac{(2n)!}{4^n(n!)^2}.
\label{eq:moments}
\end{equation}
The first values are
\begin{equation}
\langle\omega^2\rangle=\frac{1}{2}\omega_m^2,\qquad
\langle\omega^4\rangle=\frac{3}{8}\omega_m^4,\qquad
\langle\omega^6\rangle=\frac{5}{16}\omega_m^6 .
\end{equation}

For the check, write \eqref{eq:newton} as $\ddot u_j=-\sum_l D_{jl}u_l$. The matrix $D$ has $2\kappa/M$ on its diagonal and $-\kappa/M$ between neighbours. Its eigenvalues are the squared frequencies, so the average of $\omega^{2n}$ over the modes is the trace of $D^n$ divided by $N$. All planes are equivalent, and this equals one diagonal element of $D^n$. For $N\ge3$,
\begin{equation}
\langle\omega^2\rangle=D_{jj}=\frac{2\kappa}{M},\qquad
\langle\omega^4\rangle=\sum_l D_{jl}D_{lj}=(4+1+1)\frac{\kappa^2}{M^2}=\frac{6\kappa^2}{M^2}.
\end{equation}
With $\omega_m^2=4\kappa/M$ these are $\omega_m^2/2$ and $3\omega_m^4/8$, as before.

The same substitution gives the mean frequency, which is not an even moment:
\begin{equation}
\langle\omega\rangle=\omega_m\,\frac{2}{\pi}\int_0^{\pi/2}\sin\theta\,d\theta=\frac{2}{\pi}\,\omega_m .
\label{eq:mean}
\end{equation}

\subsection*{Problem 5: heat capacity from the moments}

Let the modes be quantum oscillators in equilibrium at temperature $T$, with frequencies that do not depend on $T$. Express the heat capacity $C$ per plane coordinate by the moments up to $\langle\omega^4\rangle$.

\textbf{Solution.} A mode has mean energy $\hbar\omega\left[\frac12+1/(e^x-1)\right]$ with $x=\hbar\omega/(k_BT)$. Its derivative with respect to $T$ is $k_B\,E(x)$, where
\begin{equation}
E(x)=\frac{x^2e^x}{(e^x-1)^2}=\frac{(x/2)^2}{\sinh^2(x/2)} .
\end{equation}
From the power series of the hyperbolic sine,
\begin{equation}
\frac{\sinh^2(x/2)}{(x/2)^2}=1+\frac{x^2}{12}+\frac{2x^4}{6!}+\dots
\end{equation}
The reciprocal has the $x^4$ coefficient $\left(\frac{1}{12}\right)^2-\frac{2}{6!}=\frac{1}{2\cdot5!}$, so
\begin{equation}
E(x)=1-\frac{x^2}{12}+\frac{x^4}{2\cdot5!}-\dots
\label{eq:E}
\end{equation}
The zeros of $\sinh(x/2)$ nearest to the origin, apart from the cancelled one at $x=0$, are $x=\pm2\pi i$. The series converges for $|x|<2\pi$. Define $y=\hbar\omega_m/(k_BT)$. If $y<2\pi$, the series can be averaged over the spectrum term by term, and \eqref{eq:moments} gives
\begin{equation}
\frac{C}{k_B}=1-\frac{1}{12}\cdot\frac{y^2}{2}+\frac{1}{2\cdot5!}\cdot\frac{3y^4}{8}-\dots
=1-\frac{y^2}{24}+\frac{3y^4}{16\cdot5!}-\dots
\label{eq:C}
\end{equation}
The average without expansion is, with the angle of \eqref{eq:theta},
\begin{equation}
\frac{C}{k_B}=\frac{2}{\pi}\int_0^{\pi/2}E(y\sin\theta)\,d\theta .
\label{eq:Cfull}
\end{equation}

\subsection*{Problem 6: copper along $[100]$}

Copper is face-centred cubic. Take the compiled room-temperature value $C_{11}=168.3$ GPa (Blaschke), the atomic mass $M=63.5$ amu, and an assumed cubic cell edge $a_c=3.6$ \AA. Find $\kappa$, the top of the spectrum, the mean frequencies, and the heat capacity per plane coordinate at $T=300$ K.

\textbf{Solution.} \emph{Geometry.} Adjacent $(100)$ planes are $a=a_c/2$ apart. A square of area $a_c^2$ in such a plane holds two atoms, so the area per atom is $S=a_c^2/2$. Successive planes are shifted sideways, but a lattice translation maps one onto the next. The chain therefore has one kind of site. The fourfold symmetry about $[100]$ keeps the force on a plane along the axis.

\emph{Spring constant.} Stretch the crystal uniformly by a strain $\varepsilon$ along $[100]$ with the lateral dimensions fixed. The stress along the axis is $C_{11}\varepsilon$. In the chain each spacing grows by $\varepsilon a$, which gives a force $\kappa\varepsilon a$ per atom and a stress $\kappa\varepsilon a/S$. Equating the two,
\begin{equation}
\kappa=\frac{C_{11}S}{a}=C_{11}a_c .
\end{equation}
This is $\kappa=60.6$ N/m.

\emph{Top of the spectrum.} From \eqref{eq:disp},
\begin{equation}
\omega_m=2\sqrt{\frac{C_{11}a_c}{M}} ,
\end{equation}
which is 47.9 rad/ps. The corresponding ordinary frequency is $\nu_m=\omega_m/(2\pi)=7.63$ THz, and the quantum $\hbar\omega_m$ is 31.6 meV. The sound speed $v=\omega_m a/2$ is 4.31 km/s. It agrees with the elastic expression $\sqrt{C_{11}/\rho}$, where $\rho=M/(aS)$ is the density of the crystal and $aS=a_c^3/4$ the volume per atom.

\emph{Spectrum.} Per unit of ordinary frequency the density is $2\pi g(\omega)$, or
\begin{equation}
g_\nu(\nu)=\frac{2}{\pi\sqrt{\nu_m^2-\nu^2}} .
\end{equation}
It starts at 0.0834 modes per plane and THz and rises towards $\nu_m$. By \eqref{eq:share}, the fraction 0.287 of the modes lies between 6.87 THz and $\nu_m$.

\emph{Averages.} Equation \eqref{eq:mean} gives a mean frequency of 4.86 THz. The root-mean-square frequency is $\nu_m/\sqrt2=5.40$ THz. The mean zero-point energy per plane coordinate, $\hbar\langle\omega\rangle/2=\hbar\omega_m/\pi$, is 10.0 meV.

\emph{Heat capacity.} At 300 K the ratio $y=\hbar\omega_m/(k_BT)$ is 1.22, below $2\pi$, so \eqref{eq:C} applies. Its three terms give $C/k_B=0.9414$. Numerical integration of \eqref{eq:Cfull} gives 0.9412, and the two agree to within one part in a thousand.

These frequencies, energies and heat capacities belong to the chain with the assumed $a_c$ and with springs between adjacent planes. For fixed $C_{11}$ and $M$, $\omega_m$ is proportional to $\sqrt{a_c}$. The shape of the spectrum and the ratios $\langle\omega^{2n}\rangle/\omega_m^{2n}$ do not depend on $a_c$, $C_{11}$ or $M$.